Linear divergence of charged-slab energies with cell height in periodic cells

**1. A bare charged sheet**

Take a flat sheet of charge q and area A in an otherwise empty cell of height L, repeated periodically in all directions. The sheet lies at z = 0 with density σ = q/A. Periodicity requires a neutral cell, so a uniform background of density −σ/L is added. Hartree atomic units are used, with potential 1/r for a unit charge.

Poisson's equation is

φ″(z) = −4π[σδ(z) − σ/L].

Away from the sheet φ″ = 4πσ/L, so an even solution has the form

φ(z) = 2πσz²/L + b|z| + c.

The delta function makes the slope jump by −4πσ at z = 0. The jump of b|z| is 2b, hence b = −2πσ. The slope at z = L/2 is then 2πσ − 2πσ = 0, as periodicity and evenness demand.

The constant c is fixed by giving φ zero average over the cell. The averages of |z| and z²/L over −L/2 < z < L/2 are L/4 and L/12, so c = 2πσ(L/4 − L/12) = 2πσL/6 and

φ(z) = 2πσ(−|z| + z²/L + L/6).

This form holds for |z| ≤ L, because replacing |z| by L − |z| leaves −|z| + z²/L unchanged.

The energy is half the integral of total charge times potential. The background is uniform and φ averages to zero, so the background contributes nothing. The sheet contributes

E = ½qφ(0) = ½q · πσL/3 = πq²L/(6A).

A different zero of potential would not alter E, since the total charge vanishes.

The field shows where this energy resides:

−φ′(z) = 2πσ sgn(z)(1 − 2|z|/L).

It starts at 2πσ beside the sheet and is cancelled gradually by the background, reaching zero at mid-cell. Its energy is

(A/8π)(2πσ)² · 2∫₀^{L/2}(1 − 2z/L)² dz = (πq²/(2A)) · L/3,

the same result. Making the cell taller does not weaken the field beside the sheet; it lengthens the region that the field fills. At fixed A the energy therefore grows without limit, and it is positive for either sign of q.

The condition of fixed A matters. If all cell edges are scaled by a factor s, L/A falls as 1/s and this term vanishes for large s. For this term the limits of large L and large A do not commute. A localized charge behaves differently at large A: with square side a much larger than a fixed L, the lateral terms of Section 3 make the energy of a point charge grow as (q²/L)[ln(a/L) − 1.43].

**2. Any charge confined to a slab**

Now let ρ(z) be the laterally averaged charge density of ions and electrons, without the background, confined to a region of extent w < L. Define

σ = ∫ρ dz = q/A,  P = ∫ρz dz,  Q₂ = ∫ρz² dz.

Each thin layer of ρ acts as a sheet with its own share of background. The potential is the superposition φ(z) = ∫G(z − z′)ρ(z′)dz′, with

G(u) = 2π(−|u| + u²/L + L/6).

It still averages to zero, so the background again drops out and E = (A/2)∬ρρ′G(z − z′)dz dz′, where ρ′ means ρ(z′). The three parts of G give:

- from L/6: (A/2)(2πL/6)σ² = πq²L/(6A);
- from −|u|: −πA∬ρρ′|z − z′|dz dz′;
- from u²/L, using (z − z′)² = z² + z′² − 2zz′: (πA/L)(2σQ₂ − 2P²).

Hence

E = πq²L/(6A) − πA∬ρρ′|z − z′|dz dz′ + (2πA/L)(σQ₂ − P²).

The first term depends on the net charge alone. The second is independent of L for a given density, and the third decays as 1/L.

**3. Lateral structure**

A real defect is not laterally uniform. Write its density as a sum over in-plane wave vectors **g**, with length g. For g ≠ 0 a unit sheet amplitude obeys

φ″ − g²φ = −4πδ(z).

The even periodic solution is C cosh[g(L/2 − |z|)]. Its slope jump at z = 0 is −2Cg sinh(gL/2), which must equal −4π, so C = 2π/[g sinh(gL/2)]. Writing the hyperbolic functions as exponentials and multiplying numerator and denominator by exp(gL/2) gives

G_g(u) = (2π/g){exp(−g|u|) + 2cosh(gu)/[exp(gL) − 1]}.

The first part is the kernel of an isolated slab. The second holds the whole L dependence and is at most of order exp[−g(L − w)]. Lateral structure therefore changes the constant but not the limiting slope. The exponential terms are small only when the vacuum L − w is not small against the lateral side a: for a point charge in a cell a × a × L the slope is 0.996 of πq²/(6A) at L = 1.5a, 0.90 at L = a, and negative below L = 0.65a.

For a point charge the amplitude is q/A for every **g**, and the L-dependent part of ½(q²/A)ΣG_g(0) is

Σ_{g≠0} (2πq²/(Ag))/[exp(gL) − 1].

Three-dimensional Ewald sums for a point charge in a cell a × a × L, without its infinite self-energy, test this. In units of q²/a the energies are −0.902921 at L = 2a and 0.144263 at L = 4a. They differ by 1.047184, while the linear term alone gives π/3 = 1.047198. The missing 1.4 × 10⁻⁵ is the exponential term at L = 2a: the four shortest vectors, g = 2π/a, give 4/[exp(4π) − 1] = 1.4 × 10⁻⁵. Removing πL/(6a) leaves the constant −1.950, which is the energy per charge of the square array with a uniform neutralizing sheet in its own plane. It still scales as 1/a.

**4. Electronic and ionic relaxation**

Suppose the density n and the ion positions minimize a total energy. Assume that they stay within the extent w with negligible tails, and that the kinetic and exchange-correlation energies of such a confined density do not depend on L, as with a semilocal functional. Then

E[n; L] = πq²L/(6A) + U[n] + R_L[n].

Here U is the energy functional of the isolated slab, and R_L contains the moment term and the exponentially small terms. For confined densities with bounded total charge of each sign, |R_L| ≤ M/L with some constant M.

The linear term is the same for every n at given q, so it does not take part in the minimization. Let n₀ minimize U among the confined densities. The restriction is needed, because the −|u| kernel makes U of a charged slab unbounded below when charge may move arbitrarily far away; for the acceptor of Section 9 the bound state stops being the minimizer of U once w exceeds 4 to 5 nm. Using n₀ as a trial density gives

min(U + R_L) ≤ U[n₀] + M/L,

and since U[n] ≥ U[n₀] for every confined n,

min(U + R_L) ≥ U[n₀] − M/L.

Therefore

E(L) = πq²L/(6A) + U[n₀] + O(1/L).

Relaxation can rearrange charge, but it cannot change the net charge that fixes the slope.

At the minimum a first-order change of n costs nothing, so dE/dL comes from the explicit L dependence alone:

dE/dL = πq²/(6A) − (2πA/L²)(σQ₂ − P²) + exponentially small terms.

This was tested on a laterally uniform Hartree model with A = 20 bohr². It has Gaussian ions of charge 2 at −1 bohr and charge 1 at 1.5 bohr, both of width 0.6 bohr, and two electrons in one orbital, so q = +1. The self-consistent energies give dE/dL = 0.025195 Ha/bohr at L = 24 bohr and 0.025909 at L = 48 bohr. The formula, with the moments of the relaxed density, gives the same digits. The limiting slope is 0.026180.

**5. The defect formation energy**

With n_i atoms of chemical potential μ_i added, band edge ε_v and Fermi level E_F measured from it,

E_f(q) = E_q − E_0 − Σn_iμ_i + q(ε_v + E_F).

For the neutral slab σ = 0, so for a given density the L dependence of E_0 is −2πAP²/L plus exponentially small terms, and by the argument of Section 4 it remains O(1/L) after relaxation. The reference ε_v is also bounded: with σ = 0 the L/6 part of G integrates to zero, and the laterally averaged potential in the slab is

−2π∫ρ′|z − z′|dz′ + (2π/L)(Q₂ − 2zP).

With ε_v taken from the neutral slab, nothing in E_f can cancel πq²L/(6A). A level taken from the charged cell moves as −πqL/(3A), so using it as ε_v turns the term into −πq²L/(6A), which diverges equally. At fixed A, the uncorrected formation energy of a confined charge has no limit as vacuum is added.

The charge transition level follows from E_f(q) = E_f(0), so its linear shift is −πqL/(6A). A donor level (q = +1) moves down with L and an acceptor level (q = −1) moves up.

**6. A dielectric slab**

A slab of thickness d and permittivity ε, with the charged sheet at its centre, gives a closed formula. The displacement D is fixed by the sheet and the background:

D = 2πσ sgn(z)(1 − 2|z|/L).

It is odd, so D/ε integrates to zero over the cell and the potential is periodic. In linear response the energy is (A/8π)∫D²/ε dz. This is the vacuum result minus a fraction 1 − 1/ε of the energy that D would have inside the slab in vacuum. The integral needed is

2∫₀^{d/2}(1 − 2z/L)²dz = (L/3)[1 − (1 − d/L)³] = d − d²/L + d³/(3L²).

Hence

E = (πq²/(2A)){L/3 − (1 − 1/ε)[d − d²/L + d³/(3L²)]}.

The slab screens the field within its own thickness; the added vacuum is unscreened. The limiting slope thus contains no ε. If the dielectric fills the cell, d = L, the bracket becomes L/3 and E = πq²L/(6Aε). Dividing the slope by ε is right for that case and wrong for a slab in vacuum.

If the sheet is off centre, D acquires a constant that restores periodicity. It lowers the energy by (A/8π)(∫D/ε dz)²/∫(1/ε)dz, where D is the displacement before the constant is added. That D integrates to zero over the cell, so the numerator involves the slab alone and stays bounded. The denominator grows as L, and the change is O(1/L).

**7. Worked example**

Consider a vacancy of charge +1 left by implantation in a thin gate-oxide film. The inputs are rough round values: lateral side 1.5 nm, so A = 2.25 nm², d = 1.5 nm, and electronic permittivity 4. All are held fixed while L varies. With lengths in nm, each product of two charges is multiplied by e²/(4πε₀) = 1.43996 eV nm. The slope is

π × 1.43996/(6 × 2.25) = 0.335 eV/nm = 6.52 × 10⁻⁴ Ha/bohr.

At L = 3 nm the bracket of Section 6 is 1.5 − 0.75 + 0.125 = 0.875 nm. The prefactor is three times the slope, 1.005 eV/nm, so

E = 1.005 × (1 − 0.75 × 0.875) = 0.346 eV.

The other heights follow in the same way:

- L = 3 nm: E = 0.346 eV; without the linear term, −0.660 eV.
- L = 5 nm: E = 0.850 eV; without the linear term, −0.826 eV.
- L = 10 nm: E = 2.381 eV; without the linear term, −0.970 eV.
- L = 20 nm: E = 5.654 eV; without the linear term, −1.048 eV.

The second column tends to −1.131 eV. At L = 10 nm it is still 0.16 eV above that limit because of the 1/L term. The same term hides part of the divergence in small cells: between 3 and 5 nm the mean slope is 0.25 eV/nm, below the limiting 0.335.

The rise from L = 3 to 5 nm is 0.504 eV. At a 1200 K anneal kT = 0.103 eV, so a dilute equilibrium concentration, at fixed Fermi level and chemical potentials, would be multiplied by exp(−0.504/0.1034) = 0.008 through the change of cell alone. With the static permittivity of 10, suited to relaxed ions, the rise is 0.47 eV and the factor 0.01. Defects created by implantation need not be in equilibrium, so this measures the error in a Boltzmann factor and does not predict a defect population.

**8. What the example neglects**

The largest omission is the discreteness of the charges. The point-array constant of Section 3 is −1.87 eV unscreened and −0.47 eV if divided by ε = 4. The lateral field decays at least as exp(−2π|z|/a), so for a charge at the centre of a slab with d = a it hardly reaches the surfaces. The screened value applies, and the surfaces change it by only about 0.001 eV. An upper estimate of the L-dependent lateral term, taking unit charges a full slab thickness apart, is 0.004 eV at L = 3 nm. Ionic screening, with a static permittivity of 10, lowers the sheet energy E by 0.165 eV at L = 5 nm, but it also moves the point-array constant from −0.47 to −0.19 eV, so the sum of the two, self-energy left out, rises by about 0.12 eV. Spreading the uniform sheet over a Gaussian width of 0.1 nm lowers E by about 0.06 eV. This is not to be added to the point-array constant: for discrete Gaussian charges, measured from their own self-energy, the width shifts the array energy by only about +0.002 eV at L = 5 nm, an amount that falls as 1/L. None of these changes the limiting slope.

For large L the field beside the sheet inside the slab is 10 MV/cm, about equal to the rough breakdown field assumed for the film. This uses the electronic permittivity; with the static value of 10, appropriate once the ions have relaxed, the field is 4 MV/cm and the tilt quoted below becomes 0.30 eV. A real film might conduct or fail at such a field, which the model leaves out. The band tilt across half the slab is 0.75 eV, well below the assumed gap of 6 eV. Valence and conduction bands therefore do not overlap in energy within the slab, and interband tunnelling inside it has no final state.

The thickness, permittivities and gap are of the order met in wide-gap oxide films, but they are not those of one material: a static permittivity near 4, as in SiO₂, leaves about 10 MV/cm even with relaxed ions, and one near 20, as in HfO₂, about 2 MV/cm. The charge density is not typical: one charge per 2.25 nm² is 4.4 × 10¹³ cm⁻², far above the roughly 10¹⁰ to 10¹² cm⁻² of fixed charge in good gate oxides. In a device the compensating charge sits in the electrodes and the semiconductor, not uniformly in vacuum. The term πq²L/(6A), which is 1.68 eV at L = 5 nm, then has no counterpart, and an energy set by the electrode distances takes its place.

**9. Where the law ends: an excess electron**

For q = −1 the background is positive and attracts the excess electron into the vacuum. Outside the slab the electron's potential energy is (2π/A)(−z + z²/L) plus a constant. With s = z − L/2 this becomes

V(s) = (2π/(AL))s² + constant,

a harmonic well with ω² = 4π/(AL). The surface lies at |s| = (L − d)/2, so the drop from surface to mid-cell is

ΔV = (2π/(AL))(L − d)²/4 = (π/(2A))L(1 − d/L)².

Let the occupied level lie W below the potential just outside the surface. In a functional that allows fractional occupation, moving a small fraction of the electron changes the energy in proportion to the difference of the two levels. With Hartree electrostatics alone acting on the leaked fraction, leakage thus begins when

ΔV − ω/2 = W.

For the example's cell and a rough W = 4 eV this happens at L = 6.8 nm, or 5.3 nm of vacuum, where ΔV = 4.15 eV and ω/2 = 0.15 eV. Diagonalizing the well between hard walls at the slab surfaces puts its lowest level at −4.000 eV, as the condition requires. A local exchange-correlation functional adds an attraction in the dilute vacuum density and makes a small finite fraction leak somewhat earlier, by about 0.25 nm in L for this cell with the local density approximation. For this acceptor the linear law could not be followed to L = 10 nm.

Past this point the charge is no longer confined and Section 4 does not apply. An electron spread almost evenly through the vacuum neutralizes the background and has no linear term, so the minimum energy stays bounded. The leak is gradual. The leaked part neutralizes the background around mid-cell, and a fraction x of the charge stays on the slab. The drop outside the surface then gives, roughly, (π/(2AL))(xL − d)² = W, so x is about 0.8 at L = 10 nm and 0.5 at L = 20 nm, and it falls only as L^(−1/2) for large L. An energy whose slope drops in this way describes a partly discharged slab with a delocalized fraction of an electron, neutral only in the limit, and not the charged defect.

**10. Use in a calculation**

1. Keep A fixed, compute E at several heights with vacuum not smaller than the longer lateral side, and preferably 1.5 times it (Section 3; for a point charge the slope is 10 % low at L = a in a square cell, and negative in a 1 × 2 cell with L equal to the short side), and compare the slope with πq²/(6A), allowing for the 1/L² term of Section 4. There Q₂ includes the neutral host, which the worked example leaves out. An inner potential V₀ of the slab adds qV₀d/L² to the slope of E_q − E_0, which is 0.6 eV/nm at L = 5 nm for V₀ = 10 V and d = 1.5 nm. This part cancels against qε_v, so the formation energy is the cleaner quantity to compare.
2. For q < 0, inspect the density at mid-cell. Discard heights at which charge has leaked.
3. Subtract πq²L/(6A) and extrapolate the remainder in 1/L. From the total energy E_q one may also subtract (2πA/L)(σQ₂ − P²) using the computed density, with the ions described as they are in the total energy. In a pseudopotential code the G = 0 term built from α, the integral of the non-Coulomb part of the local pseudopotential, changes by qΣα/(AL) according to whether it is weighted with the electron number or the ionic charge. With GTH pseudopotentials, q = ±1, d = 1.5 nm and L = 5 nm its magnitude is about 0.1 eV for SiO₂, 0.4 eV for Al₂O₃ and 1.6 eV for HfO₂. It leaves the limiting slope unchanged. In the formation energy the host part has already cancelled against qε_v, so for a host without dipole Q₂ must be replaced by Q₂ minus that of the neutral host; using the full Q₂ there leaves an error qV₀d/L. Terms of order 1/L² remain: in the worked example 0.09 eV at L = 3 nm and 0.03 eV at 5 nm after the moment term is removed, and a straight line in 1/L through 3 and 5 nm misses the limit by 0.06 eV.
4. The result belongs to a lateral array of charged defects whose infinite field energy has been removed by convention, through the kernel −2π|u|. It still depends on A and on the slab thickness, and a separate correction is needed to reach the isolated defect. That correction is not small. For a point charge at the centre of the example's slab, self-energy left out, the remainder is −1.60 eV and the isolated charge has +0.22 eV. The gap of 1.8 eV is as large as the linear term at L = 5 nm. It is 2.8 eV for d = 3 nm, and at d = 1.5 nm it falls to 0.35 eV for a = 6 nm and 0.16 eV for a = 15 nm, not simply as 1/a.

The main computed values are in the numerical output below.

Table of computed values

```
POINT CHARGE IN A 1 x 1 x L CELL (Ewald, units e^2/(4 pi eps0 a))
L/a = 0.8: energy = -1.502384
L/a = 1.0: energy = -1.418649
L/a = 2.0: energy = -0.902921
L/a = 4.0: energy = 0.144263
constant left after removing pi L/(6 a): -1.950132
SELF-CONSISTENT HARTREE SLAB (q = +1, A = 20 bohr^2)
L = 24 bohr: dE/dL computed 0.025195, formula 0.025195 Ha/bohr
L = 48 bohr: dE/dL computed 0.025909, formula 0.025909 Ha/bohr
limit pi q^2/(6A) = 0.026180 Ha/bohr
WORKED EXAMPLE (rough round inputs)
e^2/(4 pi eps0) = 1.43996 eV nm
lateral side = 1.50 nm, area = 2.250 nm^2
slab thickness = 1.50 nm
permittivity: electronic 4, static 10
slope = 0.3351 eV/nm = 6.517e-04 Ha/bohr
slope, off-centre sheet (0.5 nm), L 200-210 nm = 0.3351 eV/nm
L = 3 nm (vacuum 1.5 nm): E = 0.346 eV, E - slope*L = -0.660 eV
L = 5 nm (vacuum 3.5 nm): E = 0.850 eV, E - slope*L = -0.826 eV
L = 10 nm (vacuum 8.5 nm): E = 2.381 eV, E - slope*L = -0.970 eV
L = 20 nm (vacuum 18.5 nm): E = 5.654 eV, E - slope*L = -1.048 eV
limit of E - slope*L = -1.131 eV
rise from L = 3 to 5 nm = 0.504 eV
kT at 1200 K = 0.1034 eV
false Boltzmann factor exp(-rise/kT) = 7.62e-03
NEGLECTED EFFECTS
field at sheet, large L: vacuum value 40.2 MV/cm, in slab 10.1 MV/cm
rough breakdown field (input) = 10 MV/cm, ratio 1.01
band tilt over half slab = 0.754 eV, rough gap (input) 6.0 eV
ionic screening (static permittivity), L = 5 nm: -0.165 eV
charge width 0.1 nm (input) shifts E by -0.057 eV
lateral point-charge constant: unscreened -1.872 eV, divided by eps -0.468 eV
L-dependent lateral term at L = 3 nm, size estimate: 0.0036 eV
q = -1, level depth W (input) = 4.0 eV
leakage starts at L = 6.80 nm (vacuum 5.30 nm)
there: drop 4.150 eV, zero-point 0.150 eV
lowest vacuum level by diagonalization = -4.0000 eV
```
